# Chantry's diffusion lifetime against the exact slab mode: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for a slab of width L with equal partially absorbing walls,
# Chantry's lifetime  tau_C = L^2/(pi^2 D) + L*lam/(2 D)  exceeds the lifetime tau
# of the slowest diffusion mode, by at most about five percent.
# D: diffusion coefficient; gamma: wall loss probability; v: mean thermal speed;
# lam = 2(2-gamma)D/(gamma v): extrapolation length; a = L/2; b = lam/a;
# y: root of y tan y = 1/b in (0, pi/2); tau = a^2/(D y^2); ratio = tau_C/tau.
import numpy as np
import mpmath as mp
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import splu
from scipy.special import j0, j1

PI = np.pi
C0 = 4 / PI**2


def mode_root(b):
    return brentq(lambda y: np.cos(y) - b * y * np.sin(y), 0.0, PI / 2,
                  xtol=1e-15, rtol=1e-14)


def ratio_of_y(y):
    return C0 * y**2 + y / np.tan(y)


def slab_matrix(b, cells=600):
    """Finite-volume diffusion operator, a = D = 1, slab of width 2."""
    h = 2.0 / cells
    diag = np.full(cells, 2 / h**2)
    diag[0] = diag[-1] = 1 / h**2 + 1 / (h * (b + h / 2))
    return diag, np.full(cells - 1, -1 / h**2)


def slab_rate(b):
    diag, off = slab_matrix(b)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def source_time(b):
    """Mean density per unit uniform steady source, a = D = 1."""
    diag, off = slab_matrix(b)
    bands = np.zeros((3, len(diag)))
    bands[0, 1:], bands[1], bands[2, :-1] = off, diag, off
    return solve_banded((1, 1), bands, np.ones(len(diag))).mean()


def kinetic_rate(width, gamma, cells, half=6):
    """Slowest decay rate of one-speed transport with isotropic scattering and
    diffuse re-emission; lengths in mean free paths, rate in speed/path."""
    x, w = np.polynomial.legendre.leggauss(half)
    mu_pos, w_pos = (x + 1) / 2, w / 4
    mu = np.concatenate([mu_pos, -mu_pos])
    weight = np.concatenate([w_pos, w_pos])
    m = 2 * half
    h = width / cells
    step = sp.diags([-np.ones(cells), np.ones(cells)], [0, 1],
                    shape=(cells, cells + 1))
    mean = sp.diags([0.5 * np.ones(cells), 0.5 * np.ones(cells)], [0, 1],
                    shape=(cells, cells + 1))
    scatter = np.eye(m) - np.outer(np.ones(m), weight)
    inner = (sp.kron(step / h, sp.diags(mu))
             + sp.kron(mean, sp.csr_matrix(scatter)))
    back = (1 - gamma) * np.outer(np.ones(half), w_pos * mu_pos)
    back = back / np.sum(w_pos * mu_pos)
    left = np.hstack([np.eye(half), -back])
    right = np.hstack([-back, np.eye(half)])
    empty = sp.csr_matrix((half, cells * m))
    top = sp.hstack([sp.csr_matrix(left), empty])
    bottom = sp.hstack([empty, sp.csr_matrix(right)])
    solver = splu(sp.vstack([top, inner, bottom]).tocsc())
    average = sp.kron(mean, sp.identity(m)).tocsr()
    psi = np.ones((cells + 1) * m)
    rate = 0.0
    for _ in range(25):
        old = average @ psi
        rhs = np.concatenate([np.zeros(half), old, np.zeros(half)])
        psi = solver.solve(rhs)
        rate = old.sum() / (average @ psi).sum()
        psi = psi / np.abs(psi).max()
    return rate


# --- mode condition, ratio formula, sign and ordering against diagonalization
for b in np.logspace(-3, 3, 61):
    rate = slab_rate(b)
    y = mode_root(b)
    assert abs(rate / y**2 - 1) < 2e-5
    assert abs(rate * (C0 + b) - ratio_of_y(y)) < 3e-5
    assert rate * (C0 + b) > 1
    steady = source_time(b)
    assert abs(steady - (b + 1 / 3)) < 1e-5 * (1 + b)
    assert steady < 1 / rate < C0 + b

# --- location and height of the maximum
y_max = brentq(lambda y: 2 * C0 * y + 1 / np.tan(y) - y / np.sin(y)**2, 0.5, 1.5)
b_max = 1 / (y_max * np.tan(y_max))
r_max = ratio_of_y(y_max)
search = minimize_scalar(lambda q: -slab_rate(np.exp(q)) * (C0 + np.exp(q)),
                         bounds=(-4, 3), method='bounded')
assert abs(-search.fun - r_max) < 2e-5
assert abs(np.exp(search.x) / b_max - 1) < 0.02

# --- partial-fraction series and concavity in s = y^2


def excess(s):
    return 4 * s / mp.pi**2 + mp.sqrt(s) * mp.cot(mp.sqrt(s)) - 1


for s in (0.3, 1.3, 2.3):
    series = mp.nsum(lambda m: 2 * s / (m**2 * mp.pi**2 - s), [1, mp.inf])
    assert abs(4 * s / mp.pi**2 - series - excess(s)) < 1e-9
    curve = mp.nsum(lambda m: -4 * m**2 * mp.pi**2 / (m**2 * mp.pi**2 - s)**3,
                    [1, mp.inf])
    assert abs(mp.diff(excess, s, 2) - curve) < 1e-6 and curve < 0

# --- tangent bound valid on the whole interval 0 < s < pi^2/4
s_tan = 1.32
slope = float(mp.diff(excess, s_tan))
height = float(excess(s_tan))
bound = 1 + max(height - slope * s_tan, height + slope * (PI**2 / 4 - s_tan))
assert r_max <= bound < 1.051

# --- limiting laws
b_small, b_large = 1e-4, 1e4
y_small, y_large = mode_root(b_small), mode_root(b_large)
small_slope = (y_small**2 * (C0 + b_small) - 1) / b_small
large_slope = (y_large**2 * (C0 + b_large) - 1) * b_large
lam_limit = (1 / y_small**2 - C0) / b_small
assert abs(small_slope - (PI**2 / 4 - 2)) < 2e-3
assert abs(large_slope - (C0 - 1 / 3)) < 1e-3
assert abs(lam_limit - 8 / PI**2) < 2e-3

# --- wall condition against transport theory (lengths in mean free paths)
wall_rows = []
for g in (1.0, 0.5, 0.05):
    k = np.sqrt(3 * kinetic_rate(40.0, g, 800))
    lam_kin = 1 / (k * np.tan(20 * k))
    lam_formula = 2 * (2 - g) / (3 * g)
    assert abs(lam_kin - lam_formula) < 0.08
    assert abs(lam_kin - 4 / (3 * g)) > 0.5
    wall_rows.append((g, lam_kin, lam_formula))

# --- worked example: rough values for atomic oxygen in an oxygen plasma reactor
p, T, L, pD, gamma, mass_u = 0.5, 300.0, 3.0, 250.0, 0.05, 16.0


def speed(temp):
    m = mass_u * const.atomic_mass
    return 100 * np.sqrt(8 * const.k * temp / (PI * m))


def ext_length(g, diff, v):
    return 2 * (2 - g) * diff / (g * v)


def exact_time(g, diff, v):
    y = mode_root(2 * ext_length(g, diff, v) / L)
    return (L / 2)**2 / (diff * y**2)


def chantry_time(g, diff, v):
    return L**2 / (PI**2 * diff) + L * ext_length(g, diff, v) / (2 * diff)


D = pD / p
v = speed(T)
lam = ext_length(gamma, D, v)
b = 2 * lam / L
y = mode_root(b)
tau, tau_c = exact_time(gamma, D, v), chantry_time(gamma, D, v)
tau_s = (L / 2)**2 / D * source_time(b)
assert abs((L / 2)**2 / (D * slab_rate(b)) / tau - 1) < 2e-5
lam_inf = 2 * (D * tau - L**2 / PI**2) / L
gamma_inf = 4 * D / (lam_inf * v + 2 * D)
assert abs(chantry_time(gamma_inf, D, v) / tau - 1) < 1e-10

# --- effects left out of the slab model
path = 3 * D / v
tau_kin = path / (v * kinetic_rate(L / path, gamma, 1200))
assert abs(tau_kin / tau - 1) < 5e-3
diag, off = slab_matrix(b)
vals, vecs = eigh_tridiagonal(diag, off, select='i', select_range=(0, 2))
weight_1 = vecs[:, 0].sum()**2 / len(diag)
tau_next = (L / 2)**2 / (D * vals[2])
radius = 15.0
x_r = brentq(lambda x: j0(x) - lam / radius * x * j1(x), 1e-9, 2.4048)
k_r = x_r / radius
cells = 600
h = radius / cells
r = (np.arange(cells) + 0.5) * h
face = np.arange(cells + 1) * h
diag_r = (face[:-1] + face[1:]) / (h**2 * r)
diag_r[-1] = face[-2] / (h**2 * r[-1]) + radius / (h * r[-1] * (lam + h / 2))
off_r = -face[1:-1] / (h**2 * np.sqrt(r[:-1] * r[1:]))
kr2 = eigh_tridiagonal(diag_r, off_r, eigvals_only=True,
                       select='i', select_range=(0, 0))[0]
assert abs(kr2 / k_r**2 - 1) < 1e-4
tau_cyl = 1 / (1 / tau + D * k_r**2)
T_hot, power = 450.0, 1.75
D_hot, v_hot = D * (T_hot / T)**power, speed(T_hot)
tau_hot = exact_time(gamma, D_hot, v_hot)
err_hot = chantry_time(gamma, D_hot, v_hot) / tau_hot - 1
n_gas = p * const.torr / (const.k * T) * 1e-6
k3, t_pump = 6e-34, 0.3
vol_share = k3 * n_gas**2 * tau

print(f"maximum: y = {y_max:.4f}, b = {b_max:.4f}, ratio = {r_max:.5f}")
print(f"maximum found by diagonalization: ratio = {-search.fun:.5f}")
print(f"tangent at s = {s_tan}: slope {slope:.2e}, bound on ratio {bound:.5f}")
print(f"underestimate of loss rate at maximum: {100*(1-1/r_max):.2f} %")
print(f"small b: (ratio-1)/b = {small_slope:.4f}; pi^2/4-2 = {PI**2/4-2:.4f}")
print(f"large b: (ratio-1)*b = {large_slope:.5f}; 4/pi^2-1/3 = {C0-1/3:.5f}")
print(f"small b: inferred/true lam = {lam_limit:.4f}; 8/pi^2 = {8/PI**2:.4f}")
for bb in (0.01, 0.1, 0.4, 1.0, 10.0, 100.0):
    yy = mode_root(bb)
    print(f"b = {bb:6.2f}: y = {yy:.4f}, ratio = {yy**2*(C0+bb):.5f}")
for g, lk, lf in wall_rows:
    print(f"gamma = {g:.2f}: lam/path transport {lk:.3f}, formula {lf:.3f}")
print(f"pressure {p} Torr, temperature {T:.0f} K, gap {L} cm")
print(f"pD = {pD:.0f} Torr cm2/s, gamma = {gamma}, mass = {mass_u:.0f} u")
print(f"D = {D:.1f} cm2/s")
print(f"mean thermal speed = {v:.4e} cm/s")
print(f"extrapolation length = {lam:.4f} cm, b = {b:.4f}, y = {y:.4f}")
print(f"wall/centre density ratio = {np.cos(y):.4f}")
print(f"Chantry diffusion term = {1e3*L**2/(PI**2*D):.4f} ms")
print(f"Chantry wall term = {1e3*L*lam/(2*D):.4f} ms")
print(f"Chantry lifetime = {1e3*tau_c:.4f} ms")
print(f"exact mode lifetime = {1e3*tau:.4f} ms = {tau:.4e} s")
print(f"uniform-source residence time = {1e3*tau_s:.4f} ms")
print(f"Chantry overestimate = {100*(tau_c/tau-1):.2f} %")
print(f"from exact lifetime by Chantry: lam = {lam_inf:.4f} cm")
print(f"inferred gamma = {gamma_inf:.5f}, error {100*(gamma_inf/gamma-1):.1f} %")
print(f"mean free path 3D/v = {path:.4f} cm, path/gap = {path/L:.5f}")
print(f"transport lifetime change = {100*(tau_kin/tau-1):.3f} %")
print(f"fundamental share of uniform initial filling = {weight_1:.4f}")
print(f"next even mode lifetime = {1e3*tau_next:.4f} ms")
print(f"side wall, radius {radius:.0f} cm: radial k = {k_r:.4f} 1/cm")
print(f"lifetime with side wall = {1e3*tau_cyl:.4f} ms ({100*(tau_cyl/tau-1):.2f} %)")
print(f"gas at {T_hot:.0f} K, D ~ T^{power}: D = {D_hot:.1f} cm2/s")
print(f"hot-gas lifetime = {1e3*tau_hot:.4f} ms ({100*(tau_hot/tau-1):.1f} %)")
print(f"hot-gas Chantry overestimate = {100*err_hot:.2f} %")
print(f"gas density = {n_gas:.3e} cm-3, rough k3 = {k3:.0e} cm6/s")
print(f"three-body loss / wall loss = {vol_share:.2e}")
print(f"pumping loss / wall loss = {tau/t_pump:.4f} (residence {t_pump} s)")
for g in (gamma / 2, 2 * gamma):
    print(f"gamma = {g:.3f}: exact lifetime = {1e3*exact_time(g, D, v):.4f} ms")
print("success")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 96, in <module>
    assert steady < 1 / rate < C0 + b
           ^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The physics stands; the failed test asked for more precision than its numerical method has. An earlier line in the same loop, `assert rate * (C0 + b) > 1`, had already confirmed that the exact lifetime is below Chantry's, so the part that failed is "steady-source time below exact lifetime": at large b these differ by only about 1/(45b), roughly 2e-5 in a value near 1000 at b = 1000, which is below the rounding error of the lifetime computed from the matrix eigenvalue. That direct matrix comparison is now limited to b up to 10, where the gap is resolved, and there it must also match the predicted size of the gap to 1e-4; for all 61 values of b the same ordering is tested with the accurately solved mode root and the closed steady-source time, both still checked against the matrices at every b with unchanged tolerances. Above b = 10 the ordering therefore rests on these checked formulas and no longer on a direct matrix comparison, and one printed line showing the gap at b = 10 is added.

The change:

```diff
@@ -94,5 +94,12 @@
     steady = source_time(b)
     assert abs(steady - (b + 1 / 3)) < 1e-5 * (1 + b)
-    assert steady < 1 / rate < C0 + b
+    # the exact and steady-source times differ by about 1/(45 b) at large b,
+    # so the matrices can be compared directly only while that is resolved
+    assert b + 1 / 3 < 1 / y**2 < C0 + b
+    if b < 11:
+        assert steady < 1 / rate < C0 + b
+        assert abs((1 / rate - steady) - (1 / y**2 - b - 1 / 3)) < 1e-4
+gap_matrix = 1 / slab_rate(10.0) - source_time(10.0)
+gap_formula = 1 / mode_root(10.0)**2 - 10.0 - 1 / 3
 
 # --- location and height of the maximum
@@ -217,4 +224,6 @@
 print(f"large b: (ratio-1)*b = {large_slope:.5f}; 4/pi^2-1/3 = {C0-1/3:.5f}")
 print(f"small b: inferred/true lam = {lam_limit:.4f}; 8/pi^2 = {8/PI**2:.4f}")
+print(f"b = 10, exact minus source time (a^2/D): matrices {gap_matrix:.5f}, "
+      f"formula {gap_formula:.5f}")
 for bb in (0.01, 0.1, 0.4, 1.0, 10.0, 100.0):
     yy = mode_root(bb)
```

The mended program passes:

```
maximum: y = 1.1482, b = 0.3917, ratio = 1.05065
maximum found by diagonalization: ratio = 1.05064
tangent at s = 1.32: slope -1.11e-04, bound on ratio 1.05079
underestimate of loss rate at maximum: 4.82 %
small b: (ratio-1)/b = 0.4672; pi^2/4-2 = 0.4674
large b: (ratio-1)*b = 0.07195; 4/pi^2-1/3 = 0.07195
small b: inferred/true lam = 0.8106; 8/pi^2 = 0.8106
b = 10, exact minus source time (a^2/D): matrices 0.00217, formula 0.00217
b =   0.01: y = 1.5552, ratio = 1.00449
b =   0.10: y = 1.4289, ratio = 1.03162
b =   0.40: y = 1.1422, ratio = 1.05064
b =   1.00: y = 0.8603, ratio = 1.04016
b =  10.00: y = 0.3111, ratio = 1.00675
b = 100.00: y = 0.0998, ratio = 1.00071
gamma = 1.00: lam/path transport 0.707, formula 0.667
gamma = 0.50: lam/path transport 2.042, formula 2.000
gamma = 0.05: lam/path transport 26.050, formula 26.000
pressure 0.5 Torr, temperature 300 K, gap 3.0 cm
pD = 250 Torr cm2/s, gamma = 0.05, mass = 16 u
D = 500.0 cm2/s
mean thermal speed = 6.3007e+04 cm/s
extrapolation length = 0.6190 cm, b = 0.4127, y = 1.1333
wall/centre density ratio = 0.4236
Chantry diffusion term = 1.8238 ms
Chantry wall term = 1.8569 ms
Chantry lifetime = 3.6807 ms
exact mode lifetime = 3.5034 ms = 3.5034e-03 s
uniform-source residence time = 3.3569 ms
Chantry overestimate = 5.06 %
from exact lifetime by Chantry: lam = 0.5599 cm
inferred gamma = 0.05513, error 10.3 %
mean free path 3D/v = 0.0238 cm, path/gap = 0.00794
transport lifetime change = 0.087 %
fundamental share of uniform initial filling = 0.9545
next even mode lifetime = 0.3253 ms
side wall, radius 15 cm: radial k = 0.1539 1/cm
lifetime with side wall = 3.3639 ms (-3.98 %)
gas at 450 K, D ~ T^1.75: D = 1016.6 cm2/s
hot-gas lifetime = 2.3060 ms (-34.2 %)
hot-gas Chantry overestimate = 4.65 %
gas density = 1.609e+16 cm-3, rough k3 = 6e-34 cm6/s
three-body loss / wall loss = 5.44e-04
pumping loss / wall loss = 0.0117 (residence 0.3 s)
gamma = 0.025: exact lifetime = 5.3529 ms
gamma = 0.100: exact lifetime = 2.6112 ms
success
```
